# Hubbard and charge-transfer gaps in a metal–ligand cluster model: verification in Python

```python
# Cluster model: M channels, each one d and one ligand (L) spin-orbital,
#   H = sum_a [ed n_da + ep n_La + V (d+_a L_a + h.c.)] + U Nd (Nd-1)/2.
# Reference d^n with full ligands, h = M-n holes, D = ed + n U - ep (charge-transfer energy).
# Result under test: gap = E(N+1)+E(N-1)-2E(N)
#   = U + eps_{h+1}(D-U) + eps_{h-1}(D+U) - 2 eps_h(D),
# eps_k(x) = lowest eigenvalue of the chain with diagonal m x + m(m-1)U/2 and
# off-diagonal sqrt((m+1)(k-m)) V (m = ligand holes). Also its limits: max(0, min(U,D)) at V=0,
# second-order forms, the avoided crossing near D=U, slopes, and min(U, D-W/2) with a band
# of width W (for D > W/2 and V -> 0).
# Independent side: Jordan-Wigner Fock-space diagonalization. Energies in eV.
import numpy as np, sympy as sp
import scipy.sparse as sps
from scipy.optimize import brentq
from functools import lru_cache

@lru_cache(None)
def fock_ops(M):
    a = sps.csr_matrix([[0., 1.], [0., 0.]]); Z = sps.diags([1., -1.]); I = sps.identity(2)
    c = []
    for j in range(2*M):                      # modes 0..M-1 are d, M..2M-1 are L
        op = sps.identity(1)
        for i in range(2*M):
            op = sps.kron(op, Z if i < j else (a if i == j else I), format='csr')
        c.append(op)
    occ = np.rint(np.array([(x.T @ x).diagonal() for x in c])).astype(int)
    T = sum(c[j].T @ c[M+j] for j in range(M)).tocsr()
    return occ, T

@lru_cache(None)
def sector(M, N):
    occ, T = fock_ops(M)
    idx = np.where(occ.sum(0) == N)[0]
    return occ[:M].sum(0)[idx], occ[M:].sum(0)[idx], (T + T.T)[idx][:, idx].toarray()

def fock_ground(M, N, ed, ep, U, V):
    nd, nl, hop = sector(M, N)
    e, v = np.linalg.eigh(np.diag(ed*nd + ep*nl + U*nd*(nd-1)/2.) + V*hop)
    return e[0], np.array([np.sum(v[nd == k, 0]**2) for k in range(M+1)])

def fock_gap(M, h, D, U, V, ep=-1.3):
    n = M-h; ed = D - n*U + ep
    E = [fock_ground(M, M+n+s, ed, ep, U, V)[0] for s in (-1, 0, 1)]
    return E[0] + E[2] - 2*E[1]

def chain(k, x, U, V, mmax=None):
    m = np.arange((k if mmax is None else min(k, mmax)) + 1)
    off = np.sqrt((m[:-1]+1.)*(k-m[:-1]))*V
    return np.diag(m*x + m*(m-1)*U/2.) + np.diag(off, 1) + np.diag(off, -1)

def low(k, x, U, V, mmax=None):
    e, v = np.linalg.eigh(chain(k, x, U, V, mmax))
    return e[0], v[:, 0]**2

def gap(h, D, U, V, mmax=None):
    return (U + low(h+1, D-U, U, V, mmax)[0] + low(h-1, D+U, U, V, mmax)[0]
            - 2*low(h, D, U, V, mmax)[0])

def slopes(h, D, U, V):
    mom = []
    for k, x in ((h+1, D-U), (h-1, D+U), (h, D)):
        w = low(k, x, U, V)[1]; m = np.arange(k+1)
        mom.append((w @ m, w @ (m*(m-1)/2.)))
    (mm, cm), (mp_, cp), (m0, c0) = mom
    return 1 - mm + mp_ + cm + cp - 2*c0, mm + mp_ - 2*m0      # d/dU, d/dD

def second(h, D, U, V):
    if D > U:
        return U - (h+1)*V*V/(D-U) - (h-1)*V*V/(D+U) + 2*h*V*V/D
    return D - (h+1)*V*V/(U-D) - (h-1)*V*V/(U+D)

def uniform(h, D, U, V):
    Dp = D - 2*h*V*V/D
    return (U+Dp)/2 - np.sqrt((U-Dp)**2/4 + (h+1)*V*V) + 2*h*V*V/D - (h-1)*V*V/(D+U)

def cubic(D, U, V):
    q = D + U/3; p = np.sqrt((D*D + D*U + U*U/3 + 4*V*V)/3)
    r = (U/3)*((D+U/3)*(D+2*U/3) - 2*V*V)/(2*p**3)
    E = q + 2*p*np.cos(np.arccos(r)/3 + 2*np.pi/3)
    c1 = E/(np.sqrt(2)*V); c2 = c1*np.sqrt(2)*V/(E-2*D-U)
    w = np.array([1, c1*c1, c2*c2])
    return q, p, r, E, c1, c2, w/w.sum()

def cross_weight(h, U, V):
    return brentq(lambda D: np.diff(low(h+1, D-U, U, V)[1][:2])[0], U/2, 3*U, xtol=1e-14)

def cross_slope(h, U, V):
    return brentq(lambda D: np.diff(slopes(h, D, U, V))[0], U/2, 3*U, xtol=1e-14)

def band_gap(D, U, V, W, K):
    # h=1 in hole language: d hole at 0, K-site ligand chain centred at D, hopping W/4
    h1 = np.diag([0.] + [D]*K)
    h1[0, 1] = h1[1, 0] = V
    for j in range(1, K):
        h1[j, j+1] = h1[j+1, j] = -W/4
    I = np.eye(K+1); h2 = np.kron(h1, I) + np.kron(I, h1); h2[0, 0] += U
    return np.linalg.eigvalsh(h2)[0] - 2*np.linalg.eigvalsh(h1)[0]

rng = np.random.default_rng(1)
# projection of the fermionic H on T^m|ref>: matrix elements and closure
for M in (4, 5):
    occ, T = fock_ops(M); nd, nl = occ[:M].sum(0), occ[M:].sum(0)
    for k in range(1, M+1):
        n = M-k; ed, ep, U, V = -2.1, 0.7, 3.3, 0.9
        H = sps.diags(ed*nd + ep*nl + U*nd*(nd-1)/2.) + V*(T + T.T)
        want = np.array([1]*n + [0]*k + [1]*M)
        v = np.all(occ == want[:, None], axis=0).astype(float); B = []
        for m in range(k+1):
            B.append(v/np.linalg.norm(v)); v = T @ v
        assert np.linalg.norm(v) < 1e-12
        B = np.array(B).T; HB = H @ B; P = B.T @ HB
        Eref = n*ed + M*ep + U*n*(n-1)/2
        assert np.allclose(P - Eref*np.eye(k+1), chain(k, ed+n*U-ep, U, V), atol=1e-10)
        assert np.abs(HB - B @ P).max() < 1e-10
# exact gap, ionic limit, U=0, weights, binding, slopes against Fock space
for M, h in ((4, 1), (4, 2), (4, 3), (5, 2), (5, 3), (5, 4)):
    for _ in range(4):
        D, U, ep = rng.uniform(-4, 14), rng.uniform(0.5, 9), rng.uniform(-3, 3)
        V = rng.uniform(0.3, 2)*rng.choice([-1, 1]); n = M-h; ed = D - n*U + ep
        assert abs(fock_gap(M, h, D, U, V, ep) - gap(h, D, U, V)) < 1e-9
        assert abs(fock_gap(M, h, D, U, 0., ep) - max(0, min(U, D))) < 1e-9
        assert abs(fock_gap(M, h, D, 0., V, ep)) < 1e-9
        E0, w0 = fock_ground(M, M+n, ed, ep, U, V)
        assert np.allclose(w0[n:], low(h, D, U, V)[1], atol=1e-8)
        assert fock_ground(M, M+n-1, ed, ep, U, V)[0] - E0 + ep < 0
        if h == 2:
            cu = cubic(D, U, V)
            assert abs(E0 - (n*ed + M*ep + U*n*(n-1)/2) - cu[3]) < 1e-9
            assert np.allclose(w0[n:], cu[6], atol=1e-8)
            x = D + U; Ep = fock_ground(M, M+n+1, ed, ep, U, V)[0]
            assert abs(Ep - ((n+1)*ed + M*ep + U*n*(n+1)/2)
                       - (x/2 - np.sqrt(x*x/4 + V*V))) < 1e-9
        if M == 4:
            s = 1e-4
            fU = (fock_gap(M, h, D, U+s, V) - fock_gap(M, h, D, U-s, V))/(2*s)
            fD = (fock_gap(M, h, D+s, U, V) - fock_gap(M, h, D-s, U, V))/(2*s)
            assert np.allclose((fU, fD), slopes(h, D, U, V), atol=1e-6)
# characteristic polynomial
Es, Ds, Us, Vs = sp.symbols('E D U V'); b = sp.sqrt(2)*Vs
det = (Es*sp.eye(3) - sp.Matrix([[0, b, 0], [b, Ds, b], [0, b, 2*Ds+Us]])).det()
assert sp.expand(det - (Es*(Es-Ds)*(Es-2*Ds-Us) - 2*Vs**2*(2*Es-2*Ds-Us))) == 0
U = 6.0
# fourth-order series of the three-configuration ground state
D, V = 3.0, 0.05
assert abs((low(2, D, U, V)[0] + 2*V*V/D)/V**4 - (4/D**3 - 4/(D*D*(2*D+U)))) < 1e-3
for h in (1, 2, 3):
    V = 0.005                                  # remainder is O(V^4)
    for D in (3.0, 4.5, 9.0, 12.0):
        assert abs(fock_gap(4, h, D, U, V) - second(h, D, U, V))/V**2 < 1e-3
    V = 0.002                                  # remainder is O(V^3)
    assert abs((fock_gap(4, h, U, U, V) - U + np.sqrt(h+1)*V)/V**2 - (h+1)/(2*U)) < 5e-3
    grid = np.arange(2.5, 14, 0.02)
    err = [max(abs(gap(h, D, U, v) - uniform(h, D, U, v)) for D in grid) for v in (0.1, 0.05)]
    assert np.log2(err[0]/err[1]) > 2.7 and err[0] < 1e-3
    for f in (cross_weight, cross_slope):
        r1, r2 = [(f(h, U, v) - U)/v**2 for v in (0.02, 0.01)]
        assert abs((2*r2 - r1)/(2*h/U) - 1) < 1e-2
    ev = np.linalg.eigvalsh(chain(h+1, cross_weight(h, U, 0.01) - U, U, 0.01))
    assert abs((ev[1]-ev[0])/(2*np.sqrt(h+1)*0.01) - 1) < 1e-2
# cost of dropping the three-ligand-hole state, and spurious gap of one-hole truncation
for D, v, power in ((3.0, 0.1, 4), (12.0, 0.2, 6)):
    t = [gap(2, D, U, x, 2) - gap(2, D, U, x) for x in (v, v/2)]
    assert t[1] > 0 and abs(np.log2(t[0]/t[1]) - power) < 0.1
spur = gap(2, 3.0, 0., 0.5, 1)
assert spur > 1e-3
# ligand band, small V
W, K, Vb = 3.0, 20, 0.01
halfW = (W/2)*np.cos(np.pi/(K+1)); band = []
for D in (3.0, 7.0, 9.0):
    band.append((D, band_gap(D, U, Vb, W, K), min(U, D-halfW)))
    assert abs(band[-1][1] - band[-1][2]) < 2e-3

M, h, V = 4, 2, 0.5
fmt = lambda w: ' '.join('%.4f' % x for x in w)
print('M = %d, h = %d, n = %d, U = %.1f eV, V = %.1f eV' % (M, h, M-h, U, V))
print('hoppings N: %s eV; N-1: %s eV' % (fmt(np.diag(chain(2, 1, U, V), 1)),
                                          fmt(np.diag(chain(3, 1, U, V), 1))))
for D in (3.0, 6.0, 12.0):
    q, p, r, E, c1, c2, w = cubic(D, U, V)
    em, wm = low(3, D-U, U, V); epl, wp = low(1, D+U, U, V); sU, sD = slopes(h, D, U, V)
    print('--- D = %.1f eV' % D)
    print('diag N: %s eV; N-1: %s eV' % (fmt(np.diag(chain(2, D, U, V))),
                                         fmt(np.diag(chain(3, D-U, U, V)))))
    print('q = %.4f eV, p = %.4f eV, r = %.5f, eps2(D) = %.5f eV' % (q, p, r, E))
    print('c1/c0 = %.4f, c2/c0 = %.4f, series eps2 = %.5f eV'
          % (c1, c2, -2*V*V/D + 4*V**4/D**3 - 4*V**4/(D*D*(2*D+U))))
    print('weights N (m=0..2): %s, <nd>-n = %.4f' % (fmt(w), w @ np.arange(3)))
    print('eps3(D-U) = %.5f eV, weights N-1: %s' % (em, fmt(wm)))
    print('eps1(D+U) = %.5f eV, weights N+1: %s' % (epl, fmt(wp)))
    print('gap chain = %.5f eV, gap Fock = %.5f eV, ionic = %.1f eV'
          % (gap(h, D, U, V), fock_gap(M, h, D, U, V), min(U, D)))
    app = second(h, D, U, V) if D != U else U - np.sqrt(h+1)*V + (h+1)*V*V/(2*U)
    print('second order = %.5f eV, folded = %.5f eV, Dprime = %.5f eV'
          % (app, uniform(h, D, U, V), D - 2*h*V*V/D))
    print('dgap/dU = %.4f, dgap/dD = %.4f' % (sU, sD))
    print('E(N-1)-E(N)+ep = %.5f eV, gap error without L3 = %.2e eV'
          % (U-D+em-E, gap(h, D, U, V, 2) - gap(h, D, U, V)))
print('--- crossover')
for v in (0.5, 1.5):
    Dc = cross_weight(h, U, v); ev = np.linalg.eigvalsh(chain(3, Dc-U, U, v))
    print('V = %.1f eV: Dc weight = %.4f, Dc slope = %.4f, U+2hV^2/U = %.4f eV'
          % (v, Dc, cross_slope(h, U, v), U + 2*h*v*v/U))
    print('  splitting at Dc = %.4f eV, 2 sqrt(h+1) V = %.4f eV' % (ev[1]-ev[0], 2*np.sqrt(3)*v))
print('--- scan: D, gap(V=0), gap(V=0.5), gap(V=1.5) in eV; dgap/dU at V=0.5, 1.5')
for D in (1., 2., 4., 6., 8., 10., 14., 20.):
    print('%.0f  %.3f  %.4f  %.4f ; %.3f  %.3f' % (D, gap(h, D, U, 0.), gap(h, D, U, 0.5),
          gap(h, D, U, 1.5), slopes(h, D, U, 0.5)[0], slopes(h, D, U, 1.5)[0]))
print('U=0, D=3 eV, V=0.5 eV: |gap| exact = %.5f eV, one-hole truncation = %.5f eV'
      % (abs(fock_gap(M, h, 3.0, 0., 0.5)), spur))
print('band (h=1): W = %.1f eV, K = %d, V = %.2f eV, finite half-width = %.4f eV' % (W, K, Vb, halfW))
for D, g, f in band:
    print('  D = %.1f eV: gap = %.4f eV, min(U, D-halfwidth) = %.4f eV' % (D, g, f))
print('OK')
```

Running it gives:

```
M = 4, h = 2, n = 2, U = 6.0 eV, V = 0.5 eV
hoppings N: 0.7071 0.7071 eV; N-1: 0.8660 1.0000 0.8660 eV
--- D = 3.0 eV
diag N: 0.0000 3.0000 12.0000 eV; N-1: 0.0000 -3.0000 0.0000 9.0000 eV
q = 5.0000 eV, p = 3.6515 eV, r = 0.70862, eps2(D) = -0.16030 eV
c1/c0 = -0.2267, c2/c0 = 0.0132, series eps2 = -0.15972 eV
weights N (m=0..2): 0.9510 0.0489 0.0002, <nd>-n = 0.0492
eps3(D-U) = -3.50435 eV, weights N-1: 0.0533 0.8728 0.0736 0.0004
eps1(D+U) = -0.02769 eV, weights N+1: 0.9969 0.0031
gap chain = 2.78856 eV, gap Fock = 2.78856 eV, ionic = 3.0 eV
second order = 2.72222 eV, folded = 2.76065 eV, Dprime = 2.66667 eV
dgap/dU = 0.0564, dgap/dD = 0.9256
E(N-1)-E(N)+ep = -0.34405 eV, gap error without L3 = 4.35e-03 eV
--- D = 6.0 eV
diag N: 0.0000 6.0000 18.0000 eV; N-1: 0.0000 0.0000 6.0000 18.0000 eV
q = 8.0000 eV, p = 5.3229 eV, r = 0.52713, eps2(D) = -0.08258 eV
c1/c0 = -0.1168, c2/c0 = 0.0046, series eps2 = -0.08256 eV
weights N (m=0..2): 0.9865 0.0135 0.0000, <nd>-n = 0.0135
eps3(D-U) = -0.94149 eV, weights N-1: 0.4532 0.5356 0.0112 0.0000
eps1(D+U) = -0.02080 eV, weights N+1: 0.9983 0.0017
gap chain = 5.20286 eV, gap Fock = 5.20286 eV, ionic = 6.0 eV
second order = 5.19647 eV, folded = 5.19247 eV, Dprime = 5.83333 eV
dgap/dU = 0.4549, dgap/dD = 0.5329
E(N-1)-E(N)+ep = -0.85892 eV, gap error without L3 = 4.43e-04 eV
--- D = 12.0 eV
diag N: 0.0000 12.0000 30.0000 eV; N-1: 0.0000 6.0000 18.0000 36.0000 eV
q = 14.0000 eV, p = 8.7369 eV, r = 0.33512, eps2(D) = -0.04158 eV
c1/c0 = -0.0588, c2/c0 = 0.0014, series eps2 = -0.04158 eV
weights N (m=0..2): 0.9966 0.0034 0.0000, <nd>-n = 0.0034
eps3(D-U) = -0.12359 eV, weights N-1: 0.9800 0.0200 0.0001 0.0000
eps1(D+U) = -0.01388 eV, weights N+1: 0.9992 0.0008
gap chain = 5.94569 eV, gap Fock = 5.94569 eV, ionic = 6.0 eV
second order = 5.94444 eV, folded = 5.94529 eV, Dprime = 11.91667 eV
dgap/dU = 0.9807, dgap/dD = 0.0140
E(N-1)-E(N)+ep = -6.08201 eV, gap error without L3 = 1.26e-06 eV
--- crossover
V = 0.5 eV: Dc weight = 6.1407, Dc slope = 6.1305, U+2hV^2/U = 6.1667 eV
  splitting at Dc = 1.7100 eV, 2 sqrt(h+1) V = 1.7321 eV
V = 1.5 eV: Dc weight = 6.8918, Dc slope = 6.5509, U+2hV^2/U = 7.5000 eV
  splitting at Dc = 4.8110 eV, 2 sqrt(h+1) V = 5.1962 eV
--- scan: D, gap(V=0), gap(V=0.5), gap(V=1.5) in eV; dgap/dU at V=0.5, 1.5
1  1.000  0.9859  1.1568 ; 0.021  0.075
2  2.000  1.8623  1.6744 ; 0.034  0.107
4  4.000  3.6985  2.9010 ; 0.103  0.210
6  6.000  5.2029  4.0526 ; 0.455  0.391
8  6.000  5.7714  4.8680 ; 0.870  0.611
10  6.000  5.9017  5.3339 ; 0.958  0.775
14  6.000  5.9656  5.7195 ; 0.989  0.917
20  6.000  5.9869  5.8860 ; 0.997  0.971
U=0, D=3 eV, V=0.5 eV: |gap| exact = 0.00000 eV, one-hole truncation = 0.00344 eV
band (h=1): W = 3.0 eV, K = 20, V = 0.01 eV, finite half-width = 1.4832 eV
  D = 3.0 eV: gap = 1.5168 eV, min(U, D-halfwidth) = 1.5168 eV
  D = 7.0 eV: gap = 5.5168 eV, min(U, D-halfwidth) = 5.5168 eV
  D = 9.0 eV: gap = 6.0000 eV, min(U, D-halfwidth) = 6.0000 eV
OK
```
